# Pairing of Bloch Factors and Mode Counting in Periodic Leads: test program

```python
"""
Result under test: for a Hermitian periodic lead at real energy E the Bloch
factors lam pair as lam and 1/conj(lam), and N of the 2N factors are right-going
and N left-going (propagating plus evanescent, with 0 and infinity counted).
H0, S0: Hamiltonian and overlap inside a layer of N orbitals.
H1, S1: the blocks that couple layer n to layer n+1.   a: layer period.
A = H0 - z S0, B = H1 - z S1, C = H1^dagger - z S1^dagger at energy z.
Bloch solutions psi_n = lam^n u obey (lam^2 B + lam A + C) u = 0.
Right-going: |lam| < 1, or |lam| = 1 with positive group velocity.
Energies are in eV, lengths in angstrom, hbar*velocity in eV angstrom.
"""
import numpy as np
from scipy import constants
from scipy.linalg import eig, eigh
from scipy.optimize import brentq


def dag(x):
    return x.conj().T


def blocks(lead, z):
    H0, H1, S0, S1 = lead
    return H0 - z * S0, H1 - z * S1, dag(H1) - z * dag(S1)


def bloch_modes(lead, z):
    """Homogeneous eigenvalues (alpha, beta), lam = alpha/beta, and vectors."""
    A, B, C = blocks(lead, z)
    n = len(A)
    one, zero = np.eye(n), np.zeros((n, n))
    left = np.block([[zero, one], [-C, -A]])
    right = np.block([[one, zero], [zero, B]])
    w, v = eig(left, right, homogeneous_eigvals=True)
    return w[0], w[1], v[:n]


def slope(lead, E, lam, u):
    """Group velocity formula: dE/d(ka) of a propagating mode, in eV."""
    B = blocks(lead, E)[1]
    S = lead[2] + lam * lead[3] + dag(lead[3]) / lam
    return -2 * np.imag(lam * (u.conj() @ B @ u)) / np.real(u.conj() @ S @ u)


def count_modes(lead, E):
    """Numbers (inside, outside, right-moving, left-moving) at real E."""
    al, be, U = bloch_modes(lead, E)
    p, q = abs(al), abs(be)
    unit = abs(p - q) < 1e-6 * np.maximum(p, q)
    v = [slope(lead, E, al[i] / be[i], U[:, i]) for i in np.where(unit)[0]]
    return (int(np.sum((p < q) & ~unit)), int(np.sum((p > q) & ~unit)),
            sum(x > 0 for x in v), sum(x < 0 for x in v))


def pairing_error(first, second):
    """Largest distance of a factor from having a partner 1/conj(lam)."""
    return max(np.min(abs(x * np.conj(second) - 1)) for x in first)


# ---------- worked example: three-leg ladder with flux and overlap ----------
N, a, E = 3, 4.0, 0.6
onsite = np.array([0.0, 0.5, 3.0])
t_leg, t_rung, flux, s_leg = -1.0, -0.4, 0.6, 0.1
leg_phase = np.diag(np.exp(1j * flux * np.arange(N)))
H0 = np.diag(onsite) + t_rung * (np.eye(N, k=1) + np.eye(N, k=-1))
lead = (H0.astype(complex), t_leg * leg_phase, np.eye(N), s_leg * leg_phase)
A, B, C = blocks(lead, E)
al, be, U = bloch_modes(lead, E)
lam = al / be
order = np.lexsort((np.angle(lam), np.round(abs(lam), 6)))
lam, U = lam[order], U[:, order]
U = U / np.linalg.norm(U, axis=0)
unit = abs(abs(lam) - 1) < 1e-8
ev = np.where(~unit)[0]
pr = np.where(unit)[0]
assert len(ev) > 0 and len(pr) > 0

# Pairing, and failure of the time-reversal rule lam -> 1/lam.
pair_err = pairing_error(lam, lam)
assert pair_err < 1e-10
tr_miss = min(np.min(abs(1 / lam[i] - lam)) for i in ev)
assert tr_miss > 0.1

# Determinant polynomial from samples off the unit circle.
radius, m = 1.3, 2 * N + 1
pts = radius * np.exp(2j * np.pi * np.arange(m) / m)
dets = np.array([np.linalg.det(x * x * B + x * A + C) for x in pts])
coef = np.fft.fft(dets) / m / radius ** np.arange(m)
assert np.max(abs(coef.conj() - coef[::-1])) < 1e-10
poly_roots = np.roots(coef[::-1])
assert max(np.min(abs(x - lam)) for x in poly_roots) < 1e-8
assert max(np.min(abs(x - poly_roots)) for x in lam) < 1e-8


# Propagating modes against bands diagonalized at real k.
def band(j, x):
    f = np.exp(1j * x)
    Hk = lead[0] + f * lead[1] + dag(lead[1]) / f
    Sk = lead[2] + f * lead[3] + dag(lead[3]) / f
    return eigh(Hk, Sk, eigvals_only=True)[j]


grid = np.linspace(-np.pi, np.pi, 401)
crossings = []
for j in range(N):
    e = np.array([band(j, x) for x in grid]) - E
    for i in np.where(e[:-1] * e[1:] < 0)[0]:
        x = brentq(lambda y: band(j, y) - E, grid[i], grid[i + 1], xtol=1e-13)
        crossings.append((x, (band(j, x + 1e-5) - band(j, x - 1e-5)) / 2e-5))
crossings = np.array(sorted(crossings))
pr = pr[np.argsort(np.angle(lam[pr]))]
vel = np.array([slope(lead, E, lam[i], U[:, i]) for i in pr])
assert len(crossings) == len(pr)
assert np.allclose(crossings[:, 0], np.angle(lam[pr]), atol=1e-8)
assert np.allclose(crossings[:, 1], vel, atol=1e-6)
n_in, n_out, n_right, n_left = count_modes(lead, E)
assert n_in == n_out and n_right == n_left
assert n_in + n_right == N and n_out + n_left == N

# Energy with a positive imaginary part: winding, root count, root motion.
eta = 0.01
z = E + 1j * eta
Az, Bz, Cz = blocks(lead, z)
circle = np.exp(1j * np.linspace(0, 2 * np.pi, 20001))[:, None, None]
phase = np.unwrap(np.angle(np.linalg.det(Az + circle * Bz + Cz / circle)))
wind_M = (phase[-1] - phase[0]) / (2 * np.pi)
phase = np.unwrap(np.angle(np.linalg.det(circle**2 * Bz + circle * Az + Cz)))
wind_D = (phase[-1] - phase[0]) / (2 * np.pi)
assert abs(wind_M) < 1e-6 and abs(wind_D - N) < 1e-6
az, bz, _ = bloch_modes(lead, z)
lam_z = az / bz
inside_z = int(np.sum(abs(lam_z) < 1))
assert inside_z == N
ac, bc, _ = bloch_modes(lead, np.conj(z))
complex_err = pairing_error(lam_z, lam_z)
assert complex_err > 1e-3
assert pairing_error(lam_z, ac / bc) < 1e-10
tiny = 1e-5
at, bt, _ = bloch_modes(lead, E + 1j * tiny)
for i, v in zip(pr, vel):
    moved = (at / bt)[np.argmin(abs(at / bt - lam[i]))] - lam[i]
    expected = -lam[i] * tiny / v
    assert abs(moved - expected) < 1e-3 * abs(expected)

# Conserved current form: selection rule, zero single current, signature.
G = np.block([[np.zeros((N, N)), 1j * B], [-1j * dag(B), np.zeros((N, N))]])
V = np.vstack([U, U * lam])
W = dag(V) @ G @ V
partner = abs(np.outer(lam.conj(), lam) - 1) < 1e-8
assert np.max(abs(W[~partner])) < 1e-10
assert np.min(abs(W[partner])) > 1e-3
assert max(abs(W[i, i]) for i in ev) < 1e-10
sig = np.linalg.eigvalsh(G)
n_plus, n_minus = int(np.sum(sig > 0)), int(np.sum(sig < 0))
assert n_plus == n_minus == N
i_in, i_out = ev[0], ev[np.argmin(abs(lam[ev[0]].conj() * lam[ev] - 1))]
# The phase of the second amplitude is chosen to make the current largest.
c_out = np.conj(W[i_in, i_out]) / abs(W[i_in, i_out])
currents = []
for n in range(4):
    p0 = lam[i_in]**n * U[:, i_in] + c_out * lam[i_out]**n * U[:, i_out]
    p1 = (lam[i_in]**(n + 1) * U[:, i_in]
          + c_out * lam[i_out]**(n + 1) * U[:, i_out])
    currents.append(-2 * np.imag(p0.conj() @ B @ p1))
assert np.ptp(currents) < 1e-9 and currents[0] > 1e-3

# ---------- random leads, full-rank and singular coupling ----------
rng = np.random.default_rng(7)


def gauss(r, c):
    return (rng.normal(size=(r, c)) + 1j * rng.normal(size=(r, c))) / np.sqrt(2)


n_orb, E_rand, samples = 4, 0.3, 30
seen = {}
f = np.exp(1j * np.linspace(0, 2 * np.pi, 2001) + 0.1234j)[:, None, None]
for rank in (4, 2):
    seen[rank] = set()
    for _ in range(samples):
        h = gauss(n_orb, n_orb)
        X, Y = gauss(n_orb, rank), gauss(rank, n_orb)
        s1 = X @ gauss(rank, rank) @ Y
        s1 *= 0.2 / np.linalg.norm(s1, 2)
        rl = (h + dag(h), 0.5 * X @ Y, np.eye(n_orb), s1)
        c = count_modes(rl, E_rand)
        assert c[0] == c[1] and c[2] == c[3] and c[0] + c[2] == n_orb
        p, q, _ = bloch_modes(rl, E_rand)
        n_zero = np.sum(abs(p) < 1e-8 * abs(q))
        n_inf = np.sum(abs(q) < 1e-8 * abs(p))
        assert n_zero == n_inf == n_orb - rank
        ok = (abs(p) > 1e-8 * abs(q)) & (abs(q) > 1e-8 * abs(p))
        assert pairing_error(p[ok] / q[ok], p[ok] / q[ok]) < 1e-6
        # Upward band crossings, from the number of bands below E at real k.
        ra, rb, rc = blocks(rl, E_rand)
        fk = f / abs(f)
        mu = np.linalg.eigvalsh(ra + fk * rb + rc / fk)
        up = np.sum((mu[:-1] < 0) & (mu[1:] > 0))
        assert up == c[2]
        seen[rank].add(int(c[2]))
    assert len(seen[rank]) > 1

# ---------- energies where a group velocity vanishes ----------
eta_edge = 1e-3
edge = np.roots([1, -(2 + 1j * eta_edge), 1])
assert np.sum(abs(edge) < 1) == 1 and np.sum(abs(edge) > 1) == 1
# Chain E(k) = sin k - sin(2k)/2 (eV): cubic inflection at E = 0, k = 0.
h1, h2 = 1 / 2j, -1 / 4j
site = np.roots([h2, h1, -1j * eta_edge, np.conj(h1), np.conj(h2)])
near = site[abs(site - 1) < 0.5]
far = site[abs(site + 1) < 0.5]
assert len(near) == 3 and len(far) == 1
cub_in, cub_out = int(np.sum(abs(near) < 1)), int(np.sum(abs(near) > 1))
assert (cub_in, cub_out) == (2, 1) and abs(far[0]) > 1
x = 1e-3
chain = lambda k: np.sin(k) - np.sin(2 * k) / 2
v_zero = (chain(x) - chain(-x)) / (2 * x)
v_pi = (chain(np.pi + x) - chain(np.pi - x)) / (2 * x)
assert abs(v_zero) < 1e-5 and abs(v_pi + 2) < 1e-4
two = (np.array([[0, h1], [np.conj(h1), 0]]), np.array([[h2, 0], [h1, h2]]),
       np.eye(2), np.zeros((2, 2)))
p, q, _ = bloch_modes(two, 1j * eta_edge)
assert max(np.min(abs(y - p / q)) for y in site**2) < 1e-8
assert np.sum(abs(p / q) < 1) == 2

# ---------- flat band: the determinant vanishes for every factor ----------
tc = 0.7
flat = (np.array([[0, tc], [tc, 0]]), -np.ones((2, 2)), np.eye(2),
        np.zeros((2, 2)))
fa, fb, fc = blocks(flat, -tc)
for x in (0.3, 1.7j, 2.0 - 0.4j):
    assert abs(np.linalg.det(fa + x * fb + fc / x)) < 1e-12
fa, fb, fc = blocks(flat, -tc + 0.2)
assert abs(np.linalg.det(fa + 1.7j * fb + fc / 1.7j)) > 1e-3

# ---------- printed numbers ----------
print(f"orbitals per layer N = {N}, period a = {a:.1f} angstrom")
print("onsite energies (eV):", *[f"{x:.1f}" for x in onsite])
print(f"leg hopping {t_leg:.1f} eV, rung hopping {t_rung:.1f} eV")
print(f"phase step per leg {flux:.1f} rad, leg overlap {s_leg:.1f}")
print(f"energy E = {E:.1f} eV")
print("Bloch factors: real, imag, modulus, phase (rad)")
for i, y in enumerate(lam):
    print(f" mode {i+1}: {y.real:+.5f} {y.imag:+.5f} "
          f"{abs(y):.5f} {np.angle(y):+.5f}")
to_si = constants.e * 1e-10 / constants.hbar
print("propagating: k (1/angstrom), hbar*v (eV angstrom), v (m/s)")
for i, v in zip(pr, vel):
    print(f" mode {i+1}: {np.angle(lam[i])/a:+.5f} {a*v:+.4f} "
          f"{a*v*to_si:+.3e}")
print("evanescent: amplitude decay length (angstrom), partner 1/lam*")
for i in ev:
    y = 1 / np.conj(lam[i])
    print(f" mode {i+1}: {a/abs(np.log(abs(lam[i]))):.4f} "
          f"{y.real:+.5f} {y.imag:+.5f}")
print(f"largest pairing error at real E: {pair_err:.0e}")
print(f"distance of 1/lam from nearest factor: {tr_miss:.4f}")
print(f"evanescent inside, outside: {n_in}, {n_out}")
print(f"propagating right, left: {n_right}, {n_left}")
print(f"eta = {eta:.2f} eV: factors inside circle = {inside_z}")
print(f"windings of det M and D: {abs(wind_M):.3f}, {wind_D:.3f}")
print(f"pairing error at E + i eta: {complex_err:.5f}")
print("moduli at E + i eta:", *[f"{y:.5f}" for y in sorted(abs(lam_z))])
print(f"current form, plus and minus signs: {n_plus}, {n_minus}")
print(f"current of evanescent pair: {currents[0]:.4f} eV/hbar")
print(f"random leads: {samples} per rank, N = {n_orb}, E = {E_rand} eV")
for rank in seen:
    print(f" coupling rank {rank}: right-movers seen {sorted(seen[rank])}")
print(f"band edge, eta = {eta_edge} eV, moduli:",
      *[f"{y:.5f}" for y in sorted(abs(edge))])
print(f"cubic inflection: {cub_in} roots inside, {cub_out} outside")
print(" moduli near lam = 1:", *[f"{y:.5f}" for y in sorted(abs(near))])
print(f" modulus near lam = -1: {abs(far[0]):.5f}")
print(f" slope dE/dk at k = pi (unit spacing): {v_pi:.4f} eV")
print("checks complete")
```

Output:

```
orbitals per layer N = 3, period a = 4.0 angstrom
onsite energies (eV): 0.0 0.5 3.0
leg hopping -1.0 eV, rung hopping -0.4 eV
phase step per leg 0.6 rad, leg overlap 0.1
energy E = 0.6 eV
Bloch factors: real, imag, modulus, phase (rad)
 mode 1: +0.21586 -0.52542 0.56803 -1.18098
 mode 2: -0.70447 -0.70973 1.00000 -2.35248
 mode 3: -0.21682 -0.97621 1.00000 -1.78935
 mode 4: +0.54395 +0.83911 1.00000 +0.99565
 mode 5: -0.33099 +0.94363 1.00000 +1.90815
 mode 6: +0.66900 -1.62840 1.76047 -1.18098
propagating: k (1/angstrom), hbar*v (eV angstrom), v (m/s)
 mode 2: -0.58812 -8.3287 -1.265e+06
 mode 3: -0.44734 -8.2727 -1.257e+06
 mode 4: +0.24891 +8.3983 +1.276e+06
 mode 5: +0.47704 +8.4241 +1.280e+06
evanescent: amplitude decay length (angstrom), partner 1/lam*
 mode 1: 7.0724 +0.66900 -1.62840
 mode 6: 7.0724 +0.21586 -0.52542
largest pairing error at real E: 9e-16
distance of 1/lam from nearest factor: 0.4539
evanescent inside, outside: 1, 1
propagating right, left: 2, 2
eta = 0.01 eV: factors inside circle = 3
windings of det M and D: 0.000, 3.000
pairing error at E + i eta: 0.01913
moduli at E + i eta: 0.56795 0.99525 0.99526 1.00481 1.00485 1.76050
current form, plus and minus signs: 3, 3
current of evanescent pair: 2.5558 eV/hbar
random leads: 30 per rank, N = 4, E = 0.3 eV
 coupling rank 4: right-movers seen [0, 1, 2]
 coupling rank 2: right-movers seen [0, 1, 2]
band edge, eta = 0.001 eV, moduli: 0.97789 1.02261
cubic inflection: 2 roots inside, 1 outside
 moduli near lam = 1: 0.93879 0.93879 1.13408
 modulus near lam = -1: 1.00050
 slope dE/dk at k = pi (unit spacing): -2.0000 eV
checks complete
```
